# Majority-carrier depletion by minority injection in relaxation semiconductors: verification in Python

```python
"""
Result under test: in an n-type semiconductor, injected holes act on the
electron density with source dp*(1/tauD - 1/tau0).  With the electron density
held at the contact, electrons accumulate for tauD < tau0 and are depleted
for tauD > tau0.  Pair pulses, neutral contacts and traps that store charge can be exceptions.

Symbols: n0, p0 equilibrium densities; dn, dp deviations; tau0 lifetime;
tauD dielectric relaxation time; E0 background field; b = mu_n/mu_p;
VT = kT/q; s inverse length of the hole tail; sD inverse length of the
electron contact layer; rho = dn/dp in the hole tail.
In the scaled tests q = VT = mu_p = n0 = 1.  The Gaussian factor 4*pi*q/eps
is q/(eps_r*eps_0) in the engineering units of the worked example.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp


def hole_tail(mu_n, mu_p, VT, E0, tau0, tauD):
    """Closed forms for s, sD and rho, for p0 much smaller than n0."""
    Dn, Dp, vn, vp = mu_n * VT, mu_p * VT, mu_n * E0, mu_p * E0
    s = (2 / tau0) / (vp + np.sqrt(vp**2 + 4 * Dp / tau0))
    sD = (vn + np.sqrt(vn**2 + 4 * Dn / tauD)) / (2 * Dn)
    rho = (1 / tauD - 1 / tau0) / (1 / tauD + vn * s - Dn * s**2)
    return s, sD, rho


def pulse_formula(t, n0, p0, mu_n, mu_p, tau0, tauD):
    """Integrated dn and dp per injected hole after a pulse of holes."""
    fn, fp = n0 / (n0 + p0), p0 / (n0 + p0)
    c = n0 * p0 * (mu_n - mu_p) / ((mu_n * n0 + mu_p * p0) * (n0 + p0))
    kappa = c * tau0 / (tauD - tau0)
    fast, charge = np.exp(-t / tau0), np.exp(-t / tauD)
    r = fn * fast + kappa * (charge - fast)
    return r - fn * charge, r + fp * charge


# ---- steady injection: full nonlinear equations as a boundary-value problem
def steady_profile(b, E0, tauD, contact_dn, tau0=1.0, P=1e-3, p0=1e-4):
    n0, length = 1.0, 40.0
    sigma = b * n0 + p0
    g = 1 / (tauD * sigma)

    def rhs(x, y):
        p, n = p0 + P * y[0], n0 + P * y[1]
        Jp, E = p0 * E0 + P * y[2], E0 + P * y[3]
        Jn = sigma * E0 - Jp
        grad_p = p * E - Jp
        grad_n = (Jn - b * n * E) / b
        recombination = (n * p - n0 * p0) / (tau0 * (n0 + p0))
        grad_E = g * (p - n + n0 - p0)
        return np.vstack([grad_p, grad_n, -recombination, grad_E]) / P

    def ends(left, right):
        return np.array([left[0] - 1, left[1] - contact_dn, right[0], right[1]])

    x = np.linspace(0, length, 401)
    guess = np.zeros((4, x.size))
    guess[0] = np.exp(-x)
    sol = solve_bvp(rhs, ends, x, guess, tol=1e-6, max_nodes=30000)
    assert sol.success, sol.message
    return sol.sol


x_test = np.linspace(0, 20, 401)
steady_error = 0.0
cases = [(3, 1, 0.2, 0), (3, 1, 5, 0), (3, 0, 0.2, 0), (3, 0, 5, 0),
         (3, 1, 1, 0), (3, 1, 1.2, 0), (1, 0, 5, 1), (3, 1, 5, 1)]
for b, E0, tauD, contact_dn in cases:
    profile = steady_profile(b, E0, tauD, contact_dn)
    dp, dn = profile(x_test)[:2]
    s, sD, rho = hole_tail(b, 1.0, 1.0, E0, 1.0, tauD)
    formula = (rho * np.exp(-s * x_test)
               + (contact_dn - rho) * np.exp(-sD * x_test))
    error = max(np.max(abs(dn - formula)),
                np.max(abs(dp - np.exp(-s * x_test))))
    steady_error = max(steady_error, error)
    # terms of order P = 1e-3 and p0/n0 = 1e-4 are absent from the formula
    assert error < 5e-3, (b, E0, tauD, contact_dn, error)
    if contact_dn == 0 and tauD > 1:
        assert dn.min() < -0.01 and dn.max() < 2e-3
    if contact_dn == 0 and tauD < 1:
        assert dn.max() > 0.01 and dn.min() > -2e-3
    if contact_dn == 1 and E0 == 0:
        assert dn.min() > -2e-3       # neutral contact: no depletion
    if contact_dn == 1 and E0 == 1:
        assert dn.min() < -0.01       # drift restores the depletion
    if contact_dn == 0 and E0 == 1 and tauD > 1:
        far = profile(12.0)
        conductivity = 1 + b * far[1] / far[0]
        assert abs(conductivity / (1 + b * rho) - 1) < 0.05
        Da = 2 * b / (b + 1)
        assert (conductivity < 0) == (Da * s**2 * tauD > 1)

# drift limit of rho: large field, so that diffusion is negligible
for tauD in (0.1, 10.0):
    rho = hole_tail(3.0, 1.0, 1.0, 300.0, 1.0, tauD)[2]
    assert abs(rho - (1 - tauD) / (1 + 3 * tauD)) < 1e-3


# ---- pulse: full nonlinear equations in space and time
def pulse_simulation(tauD, times, pairs=False, tau0=1.0):
    n0, p0, b, E0, P = 1.0, 0.2, 3.0, 0.5, 1e-3
    cells, dx = 240, 0.25
    x = (np.arange(cells) - (cells - 1) / 2) * dx
    shape = np.exp(-x**2 / 2)
    shape /= shape.sum() * dx
    sigma = b * n0 + p0
    g = 1 / (tauD * sigma)

    def rhs(t, y):
        p, n, E_left = y[:cells], y[cells:-1], y[-1]
        charge = p - n + n0 - p0
        E = E_left + np.concatenate(([0.0], np.cumsum(g * charge * dx)))
        pe = np.concatenate(([p0], p, [p0]))
        ne = np.concatenate(([n0], n, [n0]))
        Jp = (pe[1:] + pe[:-1]) / 2 * E - np.diff(pe) / dx
        Jn = b * ((ne[1:] + ne[:-1]) / 2 * E + np.diff(ne) / dx)
        R = (n * p - n0 * p0) / (tau0 * (n0 + p0))
        dE = g * (sigma * E0 - Jp[0] - Jn[0])
        return np.concatenate((-np.diff(Jp) / dx - R,
                               np.diff(Jn) / dx - R, [dE]))

    net = 0.0 if pairs else P
    start = np.concatenate((p0 + P * shape,
                            n0 + (P * shape if pairs else 0 * shape),
                            [E0 - g * net / 2]))
    sol = solve_ivp(rhs, (0, times[-1]), start, t_eval=times,
                    rtol=1e-7, atol=1e-10)
    assert sol.success
    dn = (sol.y[cells:-1] - n0).sum(axis=0) * dx / P
    dp = (sol.y[:cells] - p0).sum(axis=0) * dx / P
    return dn, dp


times = np.linspace(0, 4, 17)
threshold = 3 * 1.2 / (3 * 1.0 + 0.2)
pulse_error = 0.0
for tauD in (0.25, threshold, 4.0):
    dn, dp = pulse_simulation(tauD, times)
    dn_f, dp_f = pulse_formula(times, 1.0, 0.2, 3.0, 1.0, 1.0, tauD)
    error = max(np.max(abs(dn - dn_f)), np.max(abs(dp - dp_f)))
    pulse_error = max(pulse_error, error)
    assert error < 5e-3, (tauD, error)   # nonlinear terms and finite line
    if tauD == threshold:
        assert np.max(abs(dn)) < 5e-3
    else:
        assert np.all(np.sign(dn[1:9]) == np.sign(threshold - tauD))
pair_dn, pair_dp = pulse_simulation(4.0, times, pairs=True)
assert np.max(abs(pair_dn - np.exp(-times))) < 5e-3
assert pair_dn.min() > 0


# ---- recombination through a centre that stores charge
def trap_matrix(n0, p0, mu_n, mu_p, tauD, Cn, Cp, N_filled, N_empty):
    """Rates for dp, dn and h, where h counts additional empty centres."""
    n1, p1 = n0 * N_empty / N_filled, p0 * N_filled / N_empty
    share = mu_n * n0 / (mu_n * n0 + mu_p * p0)
    charge = np.array([1.0, -1.0, 1.0])
    hole_capture = np.array([Cp * N_filled, 0.0, -Cp * (p0 + p1)])
    electron_capture = np.array([0.0, Cn * N_empty, Cn * (n0 + n1)])
    return np.array([-(1 - share) * charge / tauD - hole_capture,
                     share * charge / tauD - electron_capture,
                     hole_capture - electron_capture])


for Cn in (0.25, 2.0):
    M = trap_matrix(1.0, 0.0, 1.0, 1.0, 1.0, Cn, 7.0, 1.0, 2.0)
    values, vectors = np.linalg.eig(M)
    k = np.argmin(abs(values + 1.0))
    ratio = (vectors[1, k] / vectors[2, k]).real
    predicted = (1 / Cn - 3.0) / 2.0
    assert abs(ratio - predicted) < 1e-8
    assert (ratio < 0) == (Cn * 3.0 > 1)

# ---- worked example: rough typical values, semi-insulating GaAs
T, eps_r = 300.0, 12.9
mu_n, mu_p = 5000.0, 400.0             # cm2/Vs
n0, ni = 5e7, 2e6                      # cm^-3
tau0, E0, P = 1e-8, 1e3, 1e6           # s, V/cm, cm^-3
q = const.e
VT = const.k * T / q
eps = eps_r * const.epsilon_0 / 100    # F/cm
p0 = ni**2 / n0
sigma = q * (mu_n * n0 + mu_p * p0)
tauD = eps / sigma
b = mu_n / mu_p
Dn, Dp = mu_n * VT, mu_p * VT
s, sD, rho = hole_tail(mu_n, mu_p, VT, E0, tau0, tauD)

# roots with the finite minority density kept; lengths in um, times in ns
fn, fp = n0 / (n0 + p0), p0 / (n0 + p0)
share = mu_n * n0 / (mu_n * n0 + mu_p * p0)
td, t0 = tauD * 1e9, tau0 * 1e9
diff_unit, vel_unit = 1e8 / 1e9, 1e4 / 1e9
hole_poly = np.array([Dp * diff_unit, mu_p * E0 * vel_unit,
                      -(1 - share) / td - fn / t0])
electron_poly = np.array([Dn * diff_unit, -mu_n * E0 * vel_unit,
                          -share / td - fp / t0])
to_electrons = share / td - fn / t0
to_holes = (1 - share) / td - fp / t0
quartic = np.polymul(hole_poly, electron_poly)
quartic[-1] -= to_electrons * to_holes
roots = np.roots(quartic)
assert np.max(abs(roots.imag)) < 1e-9
positive = np.sort(roots.real[roots.real > 0])
assert len(positive) == 2
s_full = positive[0]
rho_full = -to_electrons / np.polyval(electron_poly, s_full)
assert abs(s_full * 1e4 / s - 1) < 0.02
assert abs(rho_full / rho - 1) < 0.02

x = np.linspace(0, 10 / s, 200001)
dn_profile = rho * P * (np.exp(-s * x) - np.exp(-sD * x))
deepest = np.argmin(dn_profile)
field_change = q * P * (1 - rho) / (eps * s)
Da = 2 * Dn * Dp / (Dn + Dp)
E_cross = VT / np.sqrt(2 * Dp * tau0)
s_c, sD_c, _ = hole_tail(mu_n, mu_p, VT, E_cross, tau0, tauD)
assert abs(s_c / sD_c - 1) < 0.01      # limit of long relaxation time

t_peak = np.log(tauD / tau0) * tauD * tau0 / (tauD - tau0)
t_grid = np.geomspace(tau0 / 100, 10 * tauD, 20001)
dn_grid = pulse_formula(t_grid, n0, p0, mu_n, mu_p, tau0, tauD)[0]
dn_peak = pulse_formula(t_peak, n0, p0, mu_n, mu_p, tau0, tauD)[0]
assert abs(dn_grid.min() - dn_peak) < 1e-6
dn_late, dp_late = pulse_formula(tauD, n0, p0, mu_n, mu_p, tau0, tauD)
assert abs(dn_late / dp_late / (-n0 / p0) - 1) < 0.01

# doped comparison with the same mobilities and lifetime
n_doped, E_doped = 1e15, 10.0
tauD_doped = eps / (q * mu_n * n_doped)
rho_doped = hole_tail(mu_n, mu_p, VT, E_doped, tau0, tauD_doped)[2]
assert abs(rho_doped - 1) < 0.01

# effect of a recombination centre, round parameters
Cn, N_filled, N_empty = 1e-8, 1e16, 1e15
Cp = 1 / (tau0 * N_filled)
n1 = n0 * N_empty / N_filled
dwell = 1 / (Cn * (n0 + n1))
M = trap_matrix(n0, p0, mu_n, mu_p, tauD, Cn, Cp, N_filled, N_empty)
values, vectors = np.linalg.eig(M)
weights = np.linalg.solve(vectors, np.array([1.0, 0.0, 0.0]))
t_trap = np.geomspace(1e-11, 10 * tauD, 4000)
trap_dn = ((vectors[1] * weights) @ np.exp(np.outer(values, t_trap))).real
assert trap_dn.max() > 0
assert trap_dn.min() > -1e-3 * trap_dn.max()
Cn_needed = 1 / (tauD * (n0 + n1))
B_needed = 1 / (tau0 * (n0 + p0))
B_langevin = q * (mu_n + mu_p) / eps

# size of other neglected effects
area, device = 1e-2, 0.04              # cm2, cm
volume = area / s
m_eff = 0.067 * const.m_e
Nc = 2 * (2 * np.pi * m_eff * const.k * T / const.h**2)**1.5 / 1e6
E_hot = 3e3                            # rough onset of electron transfer, V/cm

print(f"test: largest steady error, per dp(0): {steady_error:.1e}")
print(f"test: largest pulse error, per hole: {pulse_error:.1e}")
print(f"test: pulse threshold tauD/tau0 (p0/n0=0.2, b=3): {threshold:.3f}")
print("EXAMPLE: rough values for semi-insulating GaAs")
print(f"temperature: {T:.0f} K; kT/q: {VT*1e3:.2f} mV")
print(f"relative permittivity: {eps_r:.1f}")
print(f"mobilities mu_n, mu_p: {mu_n:.0f}, {mu_p:.0f} cm2/Vs")
print(f"n0, ni, p0: {n0:.1e}, {ni:.1e}, {p0:.1e} cm^-3")
print(f"conductivity: {sigma:.2e} S/cm")
print(f"lifetime tau0: {tau0*1e9:.1f} ns")
print(f"relaxation time tauD: {tauD*1e6:.2f} us")
print(f"ratio tauD/tau0: {tauD/tau0:.0f}")
print("STEADY INJECTION, dn(0)=0")
print(f"field E0: {E0/1e3:.2f} kV/cm; dp(0): {P:.1e} cm^-3")
print(f"hole tail length 1/s: {1e4/s:.2f} um")
print(f"contact layer length 1/sD: {1e4/sD:.3f} um")
print(f"dn/dp in tail, p0 neglected: {rho:.4f}")
print(f"dn/dp in tail, p0 kept: {rho_full:.4f}")
print(f"drift-limit dn/dp: {(tau0-tauD)/(tau0+b*tauD):.4f}")
print(f"deepest dn: {dn_profile[deepest]:.3e} cm^-3")
print(f"deepest dn relative to n0: {100*dn_profile[deepest]/n0:.3f} %")
print(f"position of deepest dn: {x[deepest]*1e4:.2f} um")
print(f"tail conductivity factor 1+b*rho: {1+b*rho:.4f}")
print(f"Da*s^2*tauD: {Da*s**2*tauD:.1f}")
print(f"field where s = sD (long tauD): {E_cross:.1f} V/cm")
print("PULSE OF HOLES, integrated over a long sample, far from contacts")
print(f"largest electron change per hole: {dn_peak:.4f}")
print(f"time of largest change: {t_peak*1e9:.1f} ns")
print(f"dn/dp at t=tauD: {dn_late/dp_late:.1f}; -n0/p0: {-n0/p0:.1f}")
print("DOPED COMPARISON, same mobilities and tau0")
print(f"n0: {n_doped:.1e} cm^-3; field: {E_doped:.0f} V/cm")
print(f"tauD: {tauD_doped*1e12:.2f} ps; dn/dp in tail: {rho_doped:.5f}")
print("RECOMBINATION CENTRE, round parameters")
print(f"filled, empty centres: {N_filled:.1e}, {N_empty:.1e} cm^-3")
print(f"capture Cn, Cp: {Cn:.1e}, {Cp:.1e} cm3/s")
print(f"relaxation time of extra empty centres, free electrons held fixed: {dwell:.2f} s")
print(f"largest free-electron change per hole: {trap_dn.max():+.2e}")
print(f"lowest free-electron change per hole: {trap_dn.min():+.1e}")
print(f"Cn above which the electron change turns negative, however small: {Cn_needed:.1e} cm3/s")
print(f"direct coefficient needed for tau0: {B_needed:.1e} cm3/s")
print(f"Langevin coefficient: {B_langevin:.1e} cm3/s")
print("OTHER NEGLECTED EFFECTS")
print(f"area: {area*100:.1f} mm2; device length: {device*10:.2f} mm")
print(f"injected holes in tail: {P*volume:.1f}")
print(f"missing electrons in tail: {-rho*P*volume:.1f}")
print(f"rms electron count noise in 1/s: {np.sqrt(n0*volume):.0f}")
print(f"electron transit time: {device/(mu_n*E0)*1e9:.1f} ns")
print(f"field change estimate: {field_change:.1e} V/cm")
print(f"E0 / rough hot-electron onset: {E0/E_hot:.2f}")
print(f"degeneracy measure n0/Nc: {n0/Nc:.1e}")
print("finished without a failed check")
```

Printed output:

```
test: largest steady error, per dp(0): 3.0e-04
test: largest pulse error, per hole: 2.1e-05
test: pulse threshold tauD/tau0 (p0/n0=0.2, b=3): 1.125
EXAMPLE: rough values for semi-insulating GaAs
temperature: 300 K; kT/q: 25.85 mV
relative permittivity: 12.9
mobilities mu_n, mu_p: 5000, 400 cm2/Vs
n0, ni, p0: 5.0e+07, 2.0e+06, 8.0e+04 cm^-3
conductivity: 4.01e-08 S/cm
lifetime tau0: 10.0 ns
relaxation time tauD: 28.51 us
ratio tauD/tau0: 2851
STEADY INJECTION, dn(0)=0
field E0: 1.00 kV/cm; dp(0): 1.0e+06 cm^-3
hole tail length 1/s: 40.26 um
contact layer length 1/sD: 0.259 um
dn/dp in tail, p0 neglected: -0.0810
dn/dp in tail, p0 kept: -0.0810
drift-limit dn/dp: -0.0800
deepest dn: -7.790e+04 cm^-3
deepest dn relative to n0: -0.156 %
position of deepest dn: 1.31 um
tail conductivity factor 1+b*rho: -0.0125
Da*s^2*tauD: 33.7
field where s = sD (long tauD): 56.8 V/cm
PULSE OF HOLES, integrated over a long sample, far from contacts
largest electron change per hole: -0.9953
time of largest change: 79.6 ns
dn/dp at t=tauD: -624.8; -n0/p0: -625.0
DOPED COMPARISON, same mobilities and tau0
n0: 1.0e+15 cm^-3; field: 10 V/cm
tauD: 1.43 ps; dn/dp in tail: 1.00122
RECOMBINATION CENTRE, round parameters
filled, empty centres: 1.0e+16, 1.0e+15 cm^-3
capture Cn, Cp: 1.0e-08, 1.0e-08 cm3/s
relaxation time of extra empty centres, free electrons held fixed: 1.82 s
largest free-electron change per hole: +3.44e-03
lowest free-electron change per hole: +1.6e-07
Cn above which the electron change turns negative, however small: 6.4e-04 cm3/s
direct coefficient needed for tau0: 2.0e+00 cm3/s
Langevin coefficient: 7.6e-04 cm3/s
OTHER NEGLECTED EFFECTS
area: 1.0 mm2; device length: 0.40 mm
injected holes in tail: 40.3
missing electrons in tail: 3.3
rms electron count noise in 1/s: 45
electron transit time: 8.0 ns
field change estimate: 6.1e-04 V/cm
E0 / rough hot-electron onset: 0.33
degeneracy measure n0/Nc: 1.1e-10
finished without a failed check
```
